# Interface charge for a uniform tangential field on a finite strip: a program that tests the result

```python
# RESULT UNDER TEST
# Two charge-free dielectrics (eps1 above, eps2 below) meet at y = 0.
# Tangential field E0 for |x| < a and zero for |x| > a requires the free charge
#   sigma(x) = (eps1 + eps2) E0/pi * ln|(a - x)/(a + x)|,
# for a field that vanishes at infinity. x: position along the interface,
# a: half-width of the strip, w: width of a linear ramp replacing a field jump.
# Tests use a = E0 = 1; the device example uses SI units internally.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import splu

pi = np.pi


def sheet_charge(x, a=1.0, field=1.0, eps_sum=1.0):
    return eps_sum * field / pi * np.log(abs((a - x) / (a + x)))


def pieces(f, points, to_infinity=False):
    """Integrate f over consecutive intervals, optionally on to infinity."""
    p = sorted(set(points))
    total = sum(quad(f, lo, hi, limit=300)[0] for lo, hi in zip(p, p[1:]))
    if to_infinity:
        total += quad(f, p[-1], np.inf, limit=300)[0]
    return total


# --- Field above the plane: Poisson integral of the boundary potential
def potential(x, y):
    def f(t):
        return -np.clip(t, -1, 1) * y / pi / ((x - t)**2 + y**2)
    opts = dict(epsabs=1e-12, epsrel=1e-11, limit=300)
    return (quad(f, -np.inf, -1, **opts)[0] + quad(f, -1, 1, **opts)[0]
            + quad(f, 1, np.inf, **opts)[0])


for x, y in [(0.3, 0.5), (1.4, 0.4), (-0.8, 0.7)]:
    h = 1e-3
    ex = -(potential(x + h, y) - potential(x - h, y)) / (2 * h)
    ey = -(potential(x, y + h) - potential(x, y - h)) / (2 * h)
    angle = np.arctan2(y, x - 1) - np.arctan2(y, x + 1)
    log_ratio = np.log(np.hypot(x - 1, y) / np.hypot(x + 1, y))
    assert abs(ex - angle / pi) < 2e-5
    assert abs(ey - log_ratio / pi) < 2e-5

# --- Coulomb superposition of the derived charge must return the field step
coulomb_error = 0.0
for x in [0.0, 0.4, -0.85, 1.3, -2.5]:
    def pair(s):
        return (sheet_charge(x - s) - sheet_charge(x + s)) / s / pi
    ex = pieces(pair, [0.0, abs(x - 1), abs(x + 1), abs(x) + 5], True)
    coulomb_error = max(coulomb_error, abs(ex - (abs(x) < 1)))
assert coulomb_error < 1e-5


# --- Finite differences: charge is the source, interface potential is unknown
def grid_error(eps1, eps2x, eps2y, charge_factor=1.0):
    n, size = 16, 6
    h, count = 1 / n, n * size
    xs = np.arange(1, count) * h
    ys = np.arange(-count + 1, count) * h
    horizontal = np.where(ys > 0, eps1, eps2x).astype(float)
    middle = count - 1
    horizontal[middle] = (eps1 + eps2x) / 2
    faces = np.r_[np.full(count, eps2y), np.full(count, eps1)].astype(float)
    dx = diags([np.ones(len(xs) - 1), -2 * np.ones(len(xs)),
                np.ones(len(xs) - 1)], [-1, 0, 1])
    ty = diags([faces[1:-1], -(faces[:-1] + faces[1:]), faces[1:-1]],
               [-1, 0, 1])
    matrix = (kron(dx, diags(horizontal)) + kron(identity(len(xs)), ty)).tocsc()

    def far_potential(x, y):
        scaled = np.where(y < 0, y * np.sqrt(eps2x / eps2y), y)
        return -2 / pi * np.arctan2(x, abs(scaled))
    rhs = np.zeros((len(xs), len(ys)))
    rhs[-1, :] -= horizontal * far_potential(size, ys)
    rhs[:, 0] -= faces[0] * far_potential(xs, -size)
    rhs[:, -1] -= faces[-1] * far_potential(xs, size)
    eps_sum = eps1 + np.sqrt(eps2x * eps2y)
    for i, x in enumerate(xs):
        cell = pieces(sheet_charge, [x - h / 2, x, x + h / 2])
        rhs[i, middle] -= charge_factor * eps_sum * cell
    phi = splu(matrix).solve(rhs.ravel()).reshape(rhs.shape)
    return np.max(abs(phi[:, middle] + np.minimum(xs, 1)))


grid_isotropic = grid_error(3, 10, 10)
grid_anisotropic = grid_error(3, 6, 12)
grid_wrong = grid_error(3, 10, 10, 1.2)
# tolerance covers the mesh (1/16 of a) and the finite box
assert grid_isotropic < 0.02 and grid_anisotropic < 0.02
assert grid_wrong > 0.05


# --- A ramp instead of a jump: direct Hilbert integral against closed form
def ramp_normal(u, w, a=1.0):
    """Normal field above at x = a + u*w, in units of E0, for w << a."""
    mean_log = ((u + .5) * np.log(abs(u + .5))
                - (u - .5) * np.log(abs(u - .5)) + np.log(w) - 1)
    return (mean_log - np.log(2 * a + u * w)) / pi


def direct_normal(x, w):
    def tangential(t):
        return np.clip((1 + w / 2 - abs(t)) / w, 0, 1)

    def f(s):
        return (tangential(x + s) - tangential(x - s)) / s / pi
    kinks = [abs(c - x) for c in (1 + w/2, 1 - w/2, -1 + w/2, -1 - w/2)]
    return pieces(f, [0.0] + kinks)


for w in [0.1, 0.01, 0.001]:
    assert abs(direct_normal(1.0, w) + (np.log(4 / w) + 1) / pi) < 1e-3
    assert abs(direct_normal(1 - 0.2 * w, w) - ramp_normal(-0.2, w)) < 1e-3

# --- Integrated charge inside and outside the strip
inner_integral = -pieces(sheet_charge, [0.0, 1.0])
assert abs(inner_integral - 2 * np.log(2) / pi) < 1e-7


def outer_integral(r):
    return ((r + 1) * np.log(r + 1) - (r - 1) * np.log(r - 1)
            - 2 * np.log(2)) / pi


for r in [3.0, 30.0]:
    assert abs(-pieces(sheet_charge, [1.0, 2.0, r]) - outer_integral(r)) < 1e-6
far_growth = -pieces(sheet_charge, [100.0, 300.0, 1000.0])
assert abs(far_growth - 2 * np.log(10) / pi) < 1e-4


# --- Layered half-space: effective permittivity at wavenumber k
def layer_eps(k, near, thickness, far):
    th = np.tanh(k * thickness)
    return near * (far + near * th) / (near + far * th)


for k in [0.2, 1.0, 3.0]:
    e = np.exp(k)
    # unknowns: growing and decaying parts in the layer, decaying part beyond
    m = np.array([[1, 1, 0], [e, 1/e, -1/e], [7*e, -7/e, 4/e]])
    up, down, _ = np.linalg.solve(m, [1, 0, 0])
    assert abs(7 * (down - up) - layer_eps(k, 7, 1, 4)) < 1e-10


def layer_change(x, a, near, thickness, far):
    """Change of sigma/(eps0 E0) caused by the finite layer."""
    def f(k):
        return ((layer_eps(k, near, thickness, far) - near)
                * np.sin(k * a) * np.sin(k * x) / k)
    return -2 / pi * quad(f, 0, 20 / thickness, limit=1000)[0]


def image_change(x, a, near, thickness, far):
    r = (near - far) / (near + far)
    n = np.arange(1, 200)
    d2 = (2 * n * thickness)**2
    logs = np.log((d2 + (a + x)**2) / (d2 + (a - x)**2)) / 4
    return -4 * near / pi * np.sum((-r)**n * logs)


assert abs(layer_change(3, 6, 7, 1, 4) - image_change(3, 6, 7, 1, 4)) < 1e-6


# --- Tunnelling through a triangular barrier (WKB, no image lowering)
def tunnel_current(field, temperature, barrier_ev, mass):
    q, hbar = const.e, const.hbar
    kt = const.k * temperature / q
    slope = 4 * np.sqrt(2 * mass) * q**1.5 / (3 * hbar * q * field)

    def f(energy):
        wkb = np.exp(-slope * max(barrier_ev - energy, 0)**1.5)
        return wkb * np.logaddexp(0, -energy / kt)
    cuts = [-barrier_ev, -0.2 * barrier_ev, 0, 10 * kt, barrier_ev,
            barrier_ev + 20 * kt]
    cuts = sorted(cuts)
    total = sum(quad(f, lo, hi, epsabs=0, epsrel=1e-7, limit=300)[0]
                for lo, hi in zip(cuts, cuts[1:]) if hi <= barrier_ev + 20*kt)
    return q * mass * kt * q / (2 * pi**2 * hbar**3) * total * q


barrier, mass = 1.0, 0.2 * const.m_e
test_field = 1.3e8
cold = tunnel_current(test_field, 10, barrier, mass)
exponent = (4 * np.sqrt(2 * mass) * (barrier * const.e)**1.5
            / (3 * const.hbar * const.e * test_field))
fowler = (const.e**3 * test_field**2 / (8 * pi * const.h * barrier * const.e)
          * np.exp(-exponent))
# the closed form linearizes the exponent in energy: error of a few percent
assert abs(cold / fowler - 1) < 0.08

# --- Device example: rough typical values, lateral GaN on sapphire
voltage, gap = 1200.0, 12e-6
a, E0 = gap / 2, voltage / gap
eps_up, eps_low = 7.0, 10.0
eps_sum = (eps_up + eps_low) * const.epsilon_0
scale = eps_sum * E0 / pi
to_uC, to_count, to_MV = 1e2, 1e-4 / const.e, 1e-8
print(f"voltage {voltage:.0f} V, strip width {gap*1e6:.0f} um")
print(f"half-width a {a*1e6:.1f} um, tangential field E0 {E0*to_MV:.2f} MV/cm")
print(f"relative permittivity above {eps_up:.1f}, below {eps_low:.1f}")
print(f"charge scale (eps1+eps2)E0/pi {scale*to_uC:.4f} uC/cm2"
      f" = {scale*to_count:.3e} e/cm2")
for ratio in [0.25, 0.5, 0.75, 0.9, 0.99, 0.999, 1.01, 2.0]:
    s = sheet_charge(ratio * a, a, E0, eps_sum)
    print(f"x/a {ratio:.3f}: sigma {s*to_uC:.4f} uC/cm2 = {s*to_count:.3e}"
          f" e/cm2, Ey above {s/eps_sum*to_MV:.3f} MV/cm")
equal = np.tanh(pi / 2)
assert abs(abs(sheet_charge(equal)) - 1) < 1e-12
print(f"|Ey| equals E0 at x/a {equal:.4f}")
electrode = 20e-6
b = a + electrode
print(f"charge magnitude in half strip {inner_integral*eps_sum*E0*a*1e7:.4f}"
      " nC/cm")
print(f"assumed electrode length {electrode*1e6:.0f} um, its charge magnitude"
      f" {outer_integral(b/a)*eps_sum*E0*a*1e7:.4f} nC/cm")

breakdown = 3.3e8
r = np.sqrt((breakdown / E0)**2 - 1)
distance = 2 * a / (1 + np.exp(pi * r))
local = np.hypot(E0, sheet_charge(a - distance, a, E0))
assert abs(local / breakdown - 1) < 1e-7
print(f"rough GaN breakdown field {breakdown*to_MV:.1f} MV/cm")
print(f"ideal total field reaches it {distance*1e9:.3f} nm inside the edge")
w = 20e-9
u = np.linspace(-0.499, 0.499, 999)
normal = abs(ramp_normal(u, w, a)) * E0
total = np.hypot(normal, (0.5 - u) * E0)
centre = (np.log(4 * a / w) + 1) / pi * E0
peak = total.max()
print(f"ramp width {w*1e9:.0f} nm: normal field at ramp centre"
      f" {centre*to_MV:.3f} MV/cm")
print(f"peak total field in ramp {peak*to_MV:.3f} MV/cm,"
      f" fraction of breakdown {peak/breakdown:.3f}")

print(f"assumed barrier {barrier:.1f} eV, mass {mass/const.m_e:.2f} m_e,"
      f" barrier width at ramp centre {barrier/centre*1e9:.2f} nm")
for temperature in [300, 425]:
    j = tunnel_current(centre, temperature, barrier, mass)
    print(f"tunnel current at {temperature} K: {j*1e-4:.3g} A/cm2,"
          f" over ramp width {j*w*1e3:.3g} uA/mm")

x = a / 2
reference = sheet_charge(x, a, E0, eps_sum)
layer, cover = 1e-6, 4.0
change = (layer_change(x*1e6, a*1e6, eps_up, layer*1e6, cover)
          * const.epsilon_0 * E0)
print(f"nitride {layer*1e6:.1f} um under encapsulant of permittivity"
      f" {cover:.1f}: sigma(a/2) changes {100*change/reference:.2f} %")
eps_plane, eps_axis = 9.5, 10.4
eps_aniso = np.sqrt(eps_plane * eps_axis)
print(f"GaN permittivity in plane {eps_plane:.1f}, along axis {eps_axis:.1f},"
      f" effective {eps_aniso:.3f}")
print("sigma change from anisotropy"
      f" {100*((eps_up+eps_aniso)/(eps_up+eps_low)-1):.2f} %")
depth = 200e-6
change = (layer_change(x*1e6, a*1e6, eps_low, depth*1e6, 1e12)
          * const.epsilon_0 * E0)
print(f"back metal at {depth*1e6:.0f} um, mid potential: sigma(a/2) changes"
      f" {100*change/reference:.3f} %")
bias_charge = eps_low * const.epsilon_0 * voltage / 2 / depth
print("back metal at low-electrode potential adds uniform charge"
      f" {bias_charge*to_count:.3e} e/cm2")
density, buffer = 1e21, 3e-6
print(f"buffer density {density*1e-6:.1e} /cm3 over {buffer*1e6:.0f} um:"
      f" {density*buffer*1e-4:.2e} e/cm2,"
      f" fraction of charge scale {density*buffer*const.e/scale:.3f}")


def missing(t):
    return -2 * sheet_charge(t) / t / pi


loss = quad(missing, b / a, np.inf)[0]
print("field lost at centre if outer charge stops at electrode end"
      f" {100*loss:.2f} % of E0")
print(f"test: largest Coulomb-integral error {coulomb_error:.1e} E0")
print(f"test: grid potential error, isotropic {grid_isotropic:.4f},"
      f" anisotropic {grid_anisotropic:.4f} E0*a")
print(f"test: grid potential error with charge 20 % too large"
      f" {grid_wrong:.4f} E0*a")
print("all good")
```

Printed output:

```
voltage 1200 V, strip width 12 um
half-width a 6.0 um, tangential field E0 1.00 MV/cm
relative permittivity above 7.0, below 10.0
charge scale (eps1+eps2)E0/pi 0.4791 uC/cm2 = 2.990e+12 e/cm2
x/a 0.250: sigma -0.2447 uC/cm2 = -1.528e+12 e/cm2, Ey above -0.163 MV/cm
x/a 0.500: sigma -0.5264 uC/cm2 = -3.285e+12 e/cm2, Ey above -0.350 MV/cm
x/a 0.750: sigma -0.9323 uC/cm2 = -5.819e+12 e/cm2, Ey above -0.619 MV/cm
x/a 0.900: sigma -1.4108 uC/cm2 = -8.805e+12 e/cm2, Ey above -0.937 MV/cm
x/a 0.990: sigma -2.5361 uC/cm2 = -1.583e+13 e/cm2, Ey above -1.685 MV/cm
x/a 0.999: sigma -3.6415 uC/cm2 = -2.273e+13 e/cm2, Ey above -2.419 MV/cm
x/a 1.010: sigma -2.5409 uC/cm2 = -1.586e+13 e/cm2, Ey above -1.688 MV/cm
x/a 2.000: sigma -0.5264 uC/cm2 = -3.285e+12 e/cm2, Ey above -0.350 MV/cm
|Ey| equals E0 at x/a 0.9172
charge magnitude in half strip 0.3985 nC/cm
assumed electrode length 20 um, its charge magnitude 1.0143 nC/cm
rough GaN breakdown field 3.3 MV/cm
ideal total field reaches it 0.614 nm inside the edge
ramp width 20 nm: normal field at ramp centre 2.575 MV/cm
peak total field in ramp 2.643 MV/cm, fraction of breakdown 0.801
assumed barrier 1.0 eV, mass 0.20 m_e, barrier width at ramp centre 3.88 nm
tunnel current at 300 K: 99.2 A/cm2, over ramp width 19.8 uA/mm
tunnel current at 425 K: 154 A/cm2, over ramp width 30.7 uA/mm
nitride 1.0 um under encapsulant of permittivity 4.0: sigma(a/2) changes -16.02 %
GaN permittivity in plane 9.5, along axis 10.4, effective 9.940
sigma change from anisotropy -0.35 %
back metal at 200 um, mid potential: sigma(a/2) changes 0.040 %
back metal at low-electrode potential adds uniform charge 1.658e+11 e/cm2
buffer density 1.0e+15 /cm3 over 3 um: 3.00e+11 e/cm2, fraction of charge scale 0.100
field lost at centre if outer charge stops at electrode end 9.41 % of E0
test: largest Coulomb-integral error 4.2e-14 E0
test: grid potential error, isotropic 0.0094, anisotropic 0.0075 E0*a
test: grid potential error with charge 20 % too large 0.1714 E0*a
all good
```
